# Stability, Number and Selection of Kirkendall Planes in a Diffusion Couple

Suppose that inert markers in a diffusion couple are carried along $x$ with the velocity

$$v(x,t)=\frac{a}{\sqrt t}+s\,\frac{x}{t},$$

where $a$ and $s$ are constants and $t$ is the annealing time. The first term is the usual slowing of a diffusion process. The second makes the velocity rise with position if $s>0$ and fall if $s<0$. The equation of motion $dx/dt=v$ is linear, so its solution is a particular solution plus a multiple of the homogeneous one. Trying $x=K\sqrt t$ gives $K/2=a+sK$, and the homogeneous equation $dx/dt=sx/t$ gives $x\propto t^s$. Hence, for $s\neq\tfrac12$,

$$x(t)=\frac{a}{\tfrac12-s}\,\sqrt t+C\,t^{s},$$

with $C$ different for each marker. The plane $x_K=K\sqrt t$ is a Kirkendall plane: a marker on it stays on it, and its velocity is $x_K/(2t)$. Every other marker is at the distance $Ct^s$ from it.

Two meanings of "converge" now separate. If $s<0$, the distance itself shrinks. If $0<s<\tfrac12$, the distance grows, but more slowly than the diffusion zone, whose width grows as $\sqrt t$; on a micrograph scaled to the zone the markers still gather at the plane. If $s>\tfrac12$, they leave it even on that scale. A velocity that falls with position is therefore sufficient for a stable plane but not necessary. The criterion for attraction relative to the zone is $\partial v/\partial x<1/(2t)$.

A real velocity curve is not a straight line. To find its shape, take a planar couple of A and B, semi-infinite on both sides, with a sharp contact at $x=0$ when $t=0$. Let $N$ be the atomic fraction of B, larger on the right. Assume one phase, a constant volume $\Omega$ per atom, vacancies held at equilibrium by sources and sinks, and ends at rest in the laboratory. Relative to the lattice the atomic fluxes are

$$J_A=-D_A\frac{\partial C_A}{\partial x},\qquad J_B=-D_B\frac{\partial C_B}{\partial x},$$

with $C_B=N/\Omega$, $C_A=(1-N)/\Omega$ and intrinsic diffusivities $D_A$, $D_B$ that may depend on $N$. Markers move with the lattice, at velocity $v$, so the laboratory fluxes are $J_i+vC_i$. Since $C_A+C_B=1/\Omega$ is constant, the sum of the laboratory fluxes cannot vary with $x$, and it is zero at the resting ends. It is therefore zero everywhere:

$$\frac v\Omega=-(J_A+J_B)=\frac{1}{\Omega}\left(-D_A+D_B\right)\frac{\partial N}{\partial x},
\qquad v=(D_B-D_A)\frac{\partial N}{\partial x}.$$

If B is the faster component, more atoms leave the B-rich side than enter it, and the lattice moves towards that side, as the positive sign says. The laboratory flux of B, multiplied by $\Omega$, is

$$-D_B\frac{\partial N}{\partial x}+N(D_B-D_A)\frac{\partial N}{\partial x}
=-\tilde D\,\frac{\partial N}{\partial x},\qquad \tilde D=(1-N)D_B+ND_A,$$

so that $\partial N/\partial t=\partial(\tilde D\,\partial N/\partial x)/\partial x$.

Neither the equation nor the sharp initial step contains a length, so $N$ depends on $\lambda=x/\sqrt t$ alone. With a prime for $d/d\lambda$, $\partial N/\partial t=-\lambda N'/(2t)$ and $\partial N/\partial x=N'/\sqrt t$. Writing $q=\tilde DN'$,

$$q'=-\frac{\lambda}{2}N',\qquad v=\frac{u(\lambda)}{\sqrt t},\qquad u=(D_B-D_A)N'.$$

With the ratio $r=D_B/D_A$ we have $\tilde D=D_AM$, where $M=(1-N)r+N$, and therefore

$$u=q\,f,\qquad f=\frac{D_B-D_A}{\tilde D}=\frac{r-1}{M}.$$

For a marker at $x=\lambda\sqrt t$, the product rule gives $dx/dt=\sqrt t\,d\lambda/dt+\lambda/(2\sqrt t)$. Equating this to $u/\sqrt t$ and multiplying by $\sqrt t$,

$$\frac{d\lambda}{d\ln t}=u(\lambda)-\frac{\lambda}{2}\equiv g(\lambda).$$

The roots of $g$ are the intersections of the velocity curve with the line $\lambda/2$; in laboratory variables, of $v$ with $x/(2t)$. Near a root $\lambda_K$ let $s=u'(\lambda_K)$. To first order $d(\delta\lambda)/d\ln t=(s-\tfrac12)\,\delta\lambda$, hence

$$\delta\lambda\propto t^{\,s-1/2},\qquad \delta x=\sqrt t\,\delta\lambda\propto t^{\,s},$$

which recovers the linear case. Away from a root, two close markers obey $d(\delta x)/dt=(\partial v/\partial x)\,\delta x$, that is $d\ln\delta x/d\ln t=u'(\lambda)$, evaluated where the markers are at that moment.

The number of planes follows from the ends of the curve. Far from the contact $N'$ vanishes, so $u\to0$ and $g\to-\lambda/2$, which is positive on the far left and negative on the far right. A continuous $g$ thus has at least one root. If every root is simple, the signs of $g$ alternate between roots: the number of roots is odd, the first and last have $g'<0$ and attract, and attractors and repellers take turns. Three intersections mean two stable planes with an unstable one between them.

What decides the slope at a plane? Differentiate $u=qf$, remembering that $f$ depends on $\lambda$ through $N$ both directly and through $r(N)$:

$$u'=q'f+qN'\left(\frac{\partial f}{\partial N}+\frac{\partial f}{\partial r}\frac{dr}{dN}\right).$$

Since $q'=-\lambda q/(2\tilde D)$, the first term is $-\lambda u/(2\tilde D)$. Since $\partial M/\partial N=1-r$,

$$\frac{\partial f}{\partial N}=-\frac{(r-1)(1-r)}{M^2}=f^2,\qquad
qN'f^2=\frac{q^2f^2}{\tilde D}=\frac{u^2}{\tilde D}.$$

Since $\partial M/\partial r=1-N$,

$$\frac{\partial f}{\partial r}=\frac{M-(r-1)(1-N)}{M^2}=\frac{N+(1-N)}{M^2}=\frac1{M^2}=\frac{D_A^2}{\tilde D^2}.$$

With $qN'=\tilde DN'^2$ the sum is

$$u'=\frac{u}{\tilde D}\left(u-\frac\lambda2\right)+\frac{D_A^2}{\tilde D}\,\frac{dr}{dN}\,N'^2 .$$

At a Kirkendall plane the bracket vanishes, leaving

$$s=\frac{D_A^2}{\tilde D}\,\frac{dr}{dN}\,N'^2 .$$

The marker velocity falls with position at the plane if and only if $D_B/D_A$ falls with increasing B content there (given $D_A>0$ and $N'\neq0$). The strength of the composition gradient affects the size of the slope but not its sign.

If $r$ is constant, $s=0$: markers near the plane neither approach nor separate in true distance. The fluxes show why. Relative to the lattice $J_B=-rJ_A$, so for constant $r$ the combination $rC_A+C_B$ has no flux past a marker, and its amount between two markers is fixed. Its density is $M/\Omega$, which depends only on composition. The composition at the plane is also fixed, and so the spacing is too.

A case with both species mobile was computed for $D_B/D_A=4$, both diffusivities constant and end fractions 0.2 and 0.8. Atoms of A and B were passed between thin lattice cells according to their own fluxes, and the cell walls served as markers; neither $\tilde D$ nor the formula for $v$ was used. At $t=1$, in units with $D_A=1$, the wall that began at the contact stood at 0.6548, the same as the root of $u=\lambda/2$ to four digits. Between $t=0.25$ and $t=1$ the spacing of walls around it changed by the factor 1.001, whereas a length proportional to $\sqrt t$ doubles.

The slope formula also limits the number of planes. Suppose that $r$ nowhere rises with $N$. Then $s\le0$ at every intersection, so $g'=s-\tfrac12<0$ at every root. A continuous function cannot cross zero downwards twice without an upward crossing between, so there is exactly one plane. Two stable planes need an unstable one, where

$$\frac{D_A^2}{\tilde D}\frac{dr}{dN}N'^2>\frac12 .$$

The diffusivity ratio must therefore rise steeply with B content somewhere in the couple: loosely, each component must gain mobility relative to the other on its own rich side. If $r$ rises throughout, both stable planes have $0<s<\tfrac12$. For the velocity to fall at both of them, $r$ must rise in between and fall at each.

An intersection that attracts need not collect markers. A marker that starts at $x_0\neq0$ has $\lambda\approx x_0/\sqrt t$ at early times, so it enters from $+\infty$ or $-\infty$. The flow in $\lambda$ is one-dimensional and does not depend explicitly on $\ln t$, so no marker can pass a root. Markers from the right of the contact therefore approach the rightmost plane, and those from the left the leftmost. With five intersections the inner attractor receives none of them. This was tested on the invented curve $u=-2\sin[3(\lambda-0.1)]\,e^{-\lambda^2/8}$, whose roots are $-1.760$, $-1.049$, $0.092$, $1.282$ and $1.910$: markers started on the two sides went to $-1.760$ and $1.910$, not to the attractor at $0.092$.

Only the contact itself can feed the interior. There the ideal problem is not unique, because a trajectory $x=\lambda(\ln t)\sqrt t$ that leaves an unstable root also begins at $x=0$. What such a marker does depends on the earliest moments, which the similarity solution does not describe. The same argument applies to every lattice plane, marked or not. None that started away from the contact lies between the outermost Kirkendall planes, so the lattice there was built after $t=0$, at sites added as dislocations climb and emit vacancies.

For a worked example, let B be aluminium and A nickel in a B2 aluminide couple with ends at 45 and 55 at.% Al, held for 100 h at 1300 K. The model diffusivities are

$$\tilde D=D_{\min}\left[1+\left(\frac{N-0.5}{0.02}\right)^2\right],\qquad
r=1.5\exp\left[\ln 20\,\frac{2z}{1+z^2}\right],\qquad z=\frac{N-0.5}{0.004},$$

with $D_{\min}=1.0\times10^{-10}$ cm²/s. The ratio has its extremes, 0.075 and 30, at $z=\mp1$ and relaxes further out, so it can fall at both outer planes. The unit of length is

$$\sqrt{D_{\min}t}=\sqrt{10^{-10}\times3.6\times10^{5}}\ \text{cm}=6.0\times10^{-3}\ \text{cm}=60\ \text{µm},$$

and from here on $\lambda$ is given in units of $\sqrt{D_{\min}}$. There are three intersections, at $\lambda=-0.1394$, $-0.0082$ and $0.1529$. Multiplied by 60 µm, they lie at $-8.37$, $-0.49$ and $9.18$ µm. The right plane moves at $x/(2t)=9175\ \text{nm}/200\ \text{h}=45.9$ nm/h, the left one at $-41.8$ nm/h. The gap between the stable planes is 17.5 µm, about 5% of the 336 µm over which the composition passes from 10 to 90% of its step.

The slope at the right plane can be followed by hand. There $N=0.5061$ and $r=23.3$, so $M=0.4939\times23.3+0.5061\approx12.0$ and $f=22.3/12.0\approx1.86$. The plane condition gives $q=\lambda/(2f)=0.0765/1.86\approx0.0412$. With $\tilde D\approx1.094$ this means $N'\approx0.0377$. At $z=1.53$,

$$\frac{dr}{dN}=r\,\frac{2\ln20}{0.004}\,\frac{1-z^2}{(1+z^2)^2}\approx-4.2\times10^3,$$

and, because $D_A^2/\tilde D=\tilde D/M^2\approx0.0076$,

$$s\approx0.0076\times(-4.2\times10^3)\times(0.0377)^2\approx-0.045 .$$

The left plane has $s=-0.079$ and the middle one $s=2.51$. Pairs of markers followed in real position and time around each plane, from one time to three times that time, gave the exponents $-0.0791$, $2.5086$ and $-0.0452$. True convergence on the outer planes is thus real but slow: a tenfold time reduces a distance from the right plane by the factor $10^{-0.045}\approx0.90$. Repulsion is strong, a doubled time multiplying a small distance from the middle plane by $2^{2.51}\approx5.7$.

If vacancies stay at equilibrium, as assumed so far, markers that start only 2 µm apart, at $-1$ and $+1$ µm, are found at $-3.1$ and $3.6$ µm after 10 h and at $-8.8$ and $9.8$ µm after 100 h. At 100 h the right one is still $9.76-9.18=0.58$ µm beyond its plane. Two markers from $+1$ and $+2$ µm are 0.756 µm apart after 10 h and 0.666 µm after 100 h. Their mean exponent, $\log_{10}(0.666/0.756)\approx-0.055$, differs from $-0.045$ because the local law involves $u'$ where the markers are, not at the plane. As a test of the similarity description, the diffusion equation was also solved directly in $x$ and $t$, with markers started at $\pm6$ and $\pm12$ µm; their positions at 100 h agreed with the similarity result to about 0.001 µm.

Replacing $2z/(1+z^2)$ by $\tanh z$, with $\tilde D$ and the ends held fixed, makes the ratio rise throughout. Stable planes remain, at $-8.0$ and $9.2$ µm, but with $s=0.10$ and $0.03$: the velocity rises through both, and markers still gather relative to the zone while drifting slowly apart in micrometres. Taking the reciprocal of that ratio makes it fall throughout. One plane is left, with $s=-1.27$.

Two planes also require a balanced couple. With the left end kept at 45 at.%, three intersections exist only for a right end between 54.74 and 55.24 at.%. The reason can be read from the curve. Let $\lambda_c$ be the place near stoichiometry where $r=1$ and $u=0$. If $\lambda_c>0$, the line is already above the curve there, and $u$ must rise above $\lambda/2$ somewhere further right, which a curve of limited height cannot do if $\lambda_c$ is too large. If $\lambda_c<0$, the mirror-image condition applies on the left. Too little or too much aluminium at the right end moves $\lambda_c$ away from the contact until the curve no longer reaches the line on that side.

The parameters compare with real nickel aluminide as follows. This phase does extend several atomic per cent to either side of stoichiometry near 1300 K, and its interdiffusion is slowest near stoichiometry. The value $10^{-10}$ cm²/s is a round number that only sets the scale and may be an order of magnitude or more too high for the minimum; the real $\tilde D$ is also not symmetric, rising much more steeply on the Al-rich side. The assumption of a constant volume per atom is poor on the Al-rich side, where the real phase takes up excess aluminium largely by leaving nickel sites vacant: with a full aluminium sublattice, about 9% of all sites are empty at 55 at.% Al. The positions in micrometres therefore illustrate the model and are not predictions for this alloy. The diffusivity ratio is an assumption, not a measurement; its swing by a factor of 400 within 0.8 at.% is extreme, and a gentler change may leave one plane. The end compositions must also be closely controlled: an error of 0.3 at.% at the right end removes one of the two stable planes of this model. A furnace error of $+10$ K, with a rough activation energy of 3 eV, moves the planes 11% further from the contact if the diffusivity ratio is unchanged. Specimen thickness matters little: 1 mm from the contact the composition differs from its end value by about two millionths of the step.

Unequal atomic volumes shift the planes. If the partial volumes $V_A$ and $V_B$ are constant but different, zero net volume flow reads $v=-(V_AJ_A+V_BJ_B)$. Because $V_AC_A+V_BC_B=1$, this becomes $v=(D_B-D_A)\,\partial\varphi/\partial x$ with the volume fraction $\varphi=V_BC_B$, which takes the place of $N$ throughout. For $V_B/V_A=1.1$, with the atomic end compositions and the laws for $\tilde D(N)$ and $r(N)$ unchanged, the planes lie at $-8.0$, $0.5$ and $9.6$ µm. Both stable planes move right by about 0.4 µm, and the unstable one crosses the contact.

Finally, vacancy sinks have a finite spacing. Let $J_v$ be the vacancy flux, $J_0$ its value at vacancy equilibrium, $c$ the excess vacancy concentration, $D_v$ the vacancy diffusivity and $\ell$ the distance a vacancy travels before absorption. Then $J_v=J_0-D_v\,\partial c/\partial x$, and in a quasi-steady state $\partial J_v/\partial x=-D_vc/\ell^2$. Eliminating $c$ and using $v=\Omega J_v$,

$$v-\ell^2\frac{\partial^2v}{\partial x^2}=(D_B-D_A)\frac{\partial N}{\partial x}.$$

Sparse sinks therefore smooth the velocity curve. A rough dislocation density of $10^8$ cm⁻² suggests $\ell\approx(10^8)^{-1/2}$ cm $=1$ µm. With the composition profile left unchanged, the gap between the outer intersections at 100 h shrinks by only 0.06 µm. At early times, however, $\ell$ is not small beside $\sqrt{D_{\min}t}$, and the smoothed curve has three intersections only after about 4 h. Until then it has only one, and the similarity law for markers close to the contact is unreliable. If markers are followed from $t=0$ with the smoothed velocity and the same composition profile, those from $-1$ and $+1$ µm still separate, but at 100 h they stand at about $-8.1$ and $9.3$ µm instead of $-8.8$ and $9.8$ µm. The pair from $+1$ and $+2$ µm still closes up, but from 1.04 µm at 10 h to 0.96 µm at 100 h; with $\ell=2$ µm it would instead spread over that interval, from 1.29 to 1.50 µm. These figures depend on holding the composition profile fixed. The excess-vacancy gradient also drives the atoms and slows interdiffusion on scales below $\ell$. If B and A carry this extra flux in the ratio $ND_B:(1-N)D_A$, then for $\ell=1$ µm three intersections appear after about 1.7 h, the markers from $\mp1$ µm end near $-8.3$ and $9.5$ µm, and the pair closes from 0.87 to 0.76 µm; for $\ell=2$ µm the pair no longer spreads but closes from 1.05 to 0.94 µm. For markers still closer to the contact, the final direction depends on details of the sinks that this rough estimate does not fix: a marker from $-0.2$ µm ends on the left for $\ell=1$ µm and on the right for $\ell=2$ µm.

## Numbers as computed

```
end compositions: 45.0 and 55.0 at.% B
smallest interdiffusion coefficient: 1.0e-10 cm2/s
interdiffusion coefficient at the ends: 7.250e-10 cm2/s
D width 2.0 at.%, ratio width 0.4 at.%
ratio at 50 at.% B: 1.5; swing factor: 20
smallest, largest D_B/D_A: 0.075, 30.0
temperature 1300 K, time 100 h
length sqrt(D_min t): 60.00 um
10 to 90 percent width of the profile: 336.4 um
left plane: reduced lam -0.13943, position -8.366 um
  composition 49.438 at.% B, D_B/D_A 0.088
  speed -41.83 nm/h, slope s -0.0791
middle plane: reduced lam -0.00819, position -0.491 um
  composition 49.966 at.% B, D_B/D_A 0.906
  speed -2.46 nm/h, slope s 2.5086
right plane: reduced lam 0.15292, position 9.175 um
  composition 50.613 at.% B, D_B/D_A 23.277
  speed 45.88 nm/h, slope s -0.0452
gap between outer planes: 17.541 um
measured spacing exponents: -0.0791, 2.5086, -0.0452
rising-ratio plane positions (um): -8.015, -1.327, 9.164
rising-ratio slopes s: 0.1017, 1.1961, 0.0325
falling ratio: 1 plane, slope -1.2684
markers from -1, +1 um after 1 h: -1.465, 1.661 um
markers from -1, +1 um after 10 h: -3.145, 3.556 um
markers from -1, +1 um after 100 h: -8.775, 9.760 um
spacing of markers from +1, +2 um at 10, 100 h: 0.7559, 0.6655 um
right end range for three planes: 54.74 to 55.24 at.% B
constant-ratio test, D_B/D_A = 4: plane lam 0.6548, lattice run 0.6548
  lattice marker spacing, t=1 over t=0.25: 1.0011
largest marker error, direct x-t run: 0.001 um
five-root test curve, roots: -1.760, -1.049, 0.092, 1.282, 1.910
dislocation density 1e+08 cm-2, sink length 1.00 um
gap with finite sink length: 17.481 um
time before splitting is possible: 4.313 h
partial volume ratio V_B/V_A: 1.1; planes then: 3
  positions (um): -7.970, 0.506, 9.603
activation energy 3.0 eV; lengths change for +10 K: 10.76 %
half thickness 1000 um; profile tail there: 1.9e-06 of the step
```
